# Elastic energy relaxation length and nonlocality in a low-pressure argon gap: test program

```python
# RESULT UNDER TEST: an electron (mass m) scattering elastically from cold atoms
# (mass M) with constant transport mean free path mfp moves an rms distance
#     relaxation length = mfp * sqrt(M/m)
# in unbounded gas while its energy falls by a factor e.
# Nonlocality in a gap is measured by the "far share": electrons are fed into one
# half of a gap with reflecting walls, and the far share is the part of their
# energy (or of their inelastic events) that is delivered in the other half.
# Far share 1/2 = fully nonlocal, far share 0 = local.
# loss = mean fraction of energy lost per collision, or chance of an inelastic event.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(12345)


def isotropic(count):
    vectors = rng.normal(size=(count, 3))
    return vectors / np.linalg.norm(vectors, axis=1, keepdims=True)


def collide(velocity, mass_ratio, forward=False):
    """Elastic collision with an atom at rest, from momentum and energy conservation."""
    speed = np.linalg.norm(velocity, axis=1, keepdims=True)
    direction = isotropic(len(velocity))
    if forward:  # halves every scattering angle: mean cosine 2/3
        direction = direction + velocity / speed
        direction /= np.linalg.norm(direction, axis=1, keepdims=True)
    return (velocity + mass_ratio * speed * direction) / (1 + mass_ratio)


def free_walk(mass_ratio, forward=False, rising=False, count=8000):
    """rms displacement when the mean energy has fallen by e (initial free path = 1)."""
    velocity = isotropic(count)
    position = np.zeros((count, 3))
    while True:
        speed = np.linalg.norm(velocity, axis=1, keepdims=True)
        energy = speed**2
        if energy.mean() <= np.exp(-1):
            return np.sqrt(np.mean(np.sum(position**2, axis=1)))
        free_path = 1 / energy if rising else 1.0
        flight = rng.exponential(size=(count, 1)) * free_path
        position += velocity / speed * flight
        velocity = collide(velocity, mass_ratio, forward)


def mean_loss(mass_ratio):
    return 2 * mass_ratio / (1 + mass_ratio)**2


def far_share(mfp, gap, loss):
    """Transport solution for isotropic scattering, no diffusion approximation."""
    n = np.arange(1, 40001, 2)
    k = n * np.pi * mfp / gap
    kernel = np.arctan(k) / k
    terms = 4 / (n * np.pi)**2 * kernel / (1 - (1 - loss) * kernel)
    return 0.5 - loss * np.sum(terms)


def far_share_diffusion(mfp, gap, loss):
    a = gap * np.sqrt(3 * loss) / mfp
    return np.tanh(a / 2) / a


def fold(x, gap):
    """Map the unfolded straight-line coordinate back between two reflecting walls."""
    return gap - np.abs(gap - np.abs(x) % (2 * gap))


def walk_elastic_share(mass_ratio, gap, count=20000):
    """Share of elastic heat delivered in the unheated half, free path = 1."""
    x = rng.uniform(0, gap / 2, count)
    velocity = isotropic(count)
    far = total = 0.0
    while True:
        speed = np.linalg.norm(velocity, axis=1)
        if np.mean(speed**2) < np.exp(-8):
            return far / total
        x = x + velocity[:, 0] / speed * rng.exponential(size=count)
        velocity = collide(velocity, mass_ratio)
        heat = speed**2 - np.sum(velocity**2, axis=1)
        far += heat[fold(x, gap) > gap / 2].sum()
        total += heat.sum()


def walk_inelastic_share(mfp, gap, chance, count=200000):
    """Share of first inelastic events in the far half; also mean square distance."""
    position = np.zeros((count, 3))
    start = rng.uniform(0, gap / 2, count)
    far, square = 0, 0.0
    while len(start):
        flight = rng.exponential(mfp, size=(len(start), 1))
        position = position + isotropic(len(start)) * flight
        event = rng.random(len(start)) < chance
        site = fold(start[event] + position[event, 0], gap)
        far += np.count_nonzero(site > gap / 2)
        square += np.sum(position[event]**2)
        position, start = position[~event], start[~event]
    return far / count, square / count


# ---- tests: energy loss per collision and relaxation length ----
for ratio in (5.0, 100.0):
    def kept(c, r=ratio):  # electron energy after scattering by CM cosine c
        along, across = (1 + r * c) / (1 + r), r * np.sqrt(1 - c * c) / (1 + r)
        return along**2 + across**2
    assert abs(1 - quad(kept, -1, 1)[0] / 2 - mean_loss(ratio)) < 1e-9

walks = {ratio: free_walk(ratio) for ratio in (100, 1600)}
for ratio, distance in walks.items():
    assert abs(distance / np.sqrt(ratio) - 1) < 0.03  # sampling + whole collisions
forward_walk = free_walk(400, forward=True)
forward_formula = np.sqrt(400) / (1 - 2 / 3)  # transport path = path/(1 - mean cosine)
assert abs(forward_walk / forward_formula - 1) < 0.03
rising_factor = np.sqrt((np.e**2 - 1) / 2)
rising_walk = free_walk(400, rising=True)
assert abs(rising_walk / (np.sqrt(400) * rising_factor) - 1) < 0.03

# ---- tests: far share ----
heat_walk = walk_elastic_share(60, 10.0)
heat_series = far_share(1.0, 10.0, mean_loss(60))
assert abs(heat_walk - heat_series) < 0.012  # sampling and terms of order m/M

# ---- worked example: argon, rough cross-sections ----
m, e = const.m_e, const.e
M = 39.948 * const.atomic_mass
pressure_mTorr, gas_T, gap = 10.0, 300.0, 0.03
density = pressure_mTorr * 1e-3 * const.torr / (const.k * gas_T)
root = np.sqrt(M / m)
loss = mean_loss(M / m)
energy_eV, sigma, sigma_max = 5.0, 8e-20, 15e-20
mfp, mfp_min = 1 / (density * sigma), 1 / (density * sigma_max)
length, length_min = mfp * root, mfp_min * root
decay = mfp * np.sqrt(M / (6 * m))
speed = np.sqrt(2 * energy_eV * e / m)
cooling_time = mfp / (loss * speed)
deficit = 0.5 - far_share(mfp, gap, loss)
deficit_diffusion = 0.5 - far_share_diffusion(mfp, gap, loss)
for multiple in (1.0, 6.0):  # gaps of many free paths: diffusion must hold
    wide = multiple * decay
    exact = far_share(mfp, wide, loss)
    assert abs(far_share_diffusion(mfp, wide, loss) / exact - 1) < 2e-3
cross_pressure = pressure_mTorr * 1e-3 * length / gap
cross_mfp = gap / root
cross_share = far_share(cross_mfp, gap, loss)

# inelastic tail at 20 eV
sigma_el, sigma_in = 10e-20, 1e-20
mfp_in = 1 / (density * sigma_in)
mfp_total = 1 / (density * (sigma_el + sigma_in))
chance = sigma_in / (sigma_el + sigma_in)
tail_length = np.sqrt(2 * mfp_total * mfp_in)
tail_share = far_share(mfp_total, gap, chance)
tail_walk, tail_square = walk_inelastic_share(mfp_total, gap, chance)
assert abs(tail_walk - tail_share) < 0.005
assert abs(np.sqrt(tail_square) / tail_length - 1) < 0.02
dense_walk, _ = walk_inelastic_share(0.1, 1.0, 0.1)
assert abs(dense_walk - far_share(0.1, 1.0, 0.1)) < 0.005

# electron-electron collisions: target electron at rest, Debye cut-off
electron_density, Te = 1e16, 3.0
coulomb = e**2 / (4 * np.pi * const.epsilon_0)
b90 = 2 * coulomb / (m * speed**2)
debye = np.sqrt(const.epsilon_0 * Te / (electron_density * e))
log_term = np.log(debye / b90)
ee_rate = 2 * np.pi * electron_density * speed * b90**2 * log_term
ee_length = np.sqrt(2 * mfp * speed / ee_rate)


def relative_motion(t, y):  # units: Coulomb constant = m = speed = 1, so b90 = 2
    r3 = np.hypot(y[0], y[1])**3
    return [y[2], y[3], 2 * y[0] / r3, 2 * y[1] / r3]


path = solve_ivp(relative_motion, (0, 6000), [-3000, 6, 1, 0], rtol=1e-9, atol=1e-9)
final = path.y[2:, -1]
transfer = np.sum((np.array([1.0, 0.0]) / 2 - final / 2)**2)
assert abs(transfer * (1 + (6 / 2)**2) - 1) < 0.01  # start at finite distance
summed = quad(lambda u: 1 / (1 + np.exp(-2 * u)), -20, log_term, points=[0])[0]
assert abs(summed / log_term - 1) < 1e-3

# walls: Bohm speed, residence time, floating potential
bohm = np.sqrt(e * Te / M)


def sheath_charge(u, drop=1e-3):  # ion minus electron density, u in Bohm speeds
    return (1 + 2 * drop / u**2)**-0.5 - np.exp(-drop)


assert sheath_charge(1.05) > 0 > sheath_charge(0.95)
residence = gap / (2 * bohm)
mean_speed = np.sqrt(8 * e * Te / (np.pi * m))
wall_drop = Te * np.log(mean_speed / (4 * bohm))
cut = np.sqrt(2 * wall_drop / Te)
flux = quad(lambda w: w * np.exp(-w * w / 2) / np.sqrt(2 * np.pi), cut, cut + 12)[0]
assert abs(flux * np.sqrt(e * Te / m) / bohm - 1) < 1e-6
escape_directions = 1 - np.sqrt(wall_drop / 20.0)

# ---- the claims of the estimate, for these numbers ----
assert length_min > 100 * gap and ee_length > 10 * gap
assert tail_length > gap and deficit < 1e-4
assert residence < cooling_time

print("TESTS (free path = 1)")
for ratio, distance in walks.items():
    print(f"M/m={ratio}: rms walk {distance:.2f}, formula {np.sqrt(ratio):.2f}")
print(f"forward scattering, M/m=400: {forward_walk:.2f}, formula {forward_formula:.2f}")
print(f"rising sigma, M/m=400: {rising_walk:.2f}, formula {20 * rising_factor:.2f}")
print(f"far share of heat, M/m=60, gap 10: {heat_walk:.3f}, series {heat_series:.3f}")
print("ARGON, INPUTS (cross-sections rough)")
print(f"pressure {pressure_mTorr:.0f} mTorr, gas {gas_T:.0f} K, gap {gap*100:.0f} cm")
print(f"sigma_m at {energy_eV:.0f} eV: {sigma:.1e} m^2; at maximum: {sigma_max:.1e} m^2")
print("ELASTIC RANGE")
print(f"gas density: {density:.3e} m^-3")
print(f"M/m: {M/m:.0f}; sqrt(M/m): {root:.1f}")
print(f"mean energy loss per collision: {loss:.3e}")
print(f"collisions per e-folding: {1/loss:.0f}")
print(f"mean free path at 5 eV: {mfp*100:.2f} cm; path/gap: {mfp/gap:.2f}")
print(f"relaxation length at 5 eV: {length:.2f} m; length/gap: {length/gap:.0f}")
print(f"one-axis length: {length/np.sqrt(3):.2f} m; diffusion length: {decay:.2f} m")
print(f"at sigma maximum: path {mfp_min*100:.2f} cm, length {length_min:.2f} m")
print(f"length/gap at sigma maximum: {length_min/gap:.0f}")
print(f"1/2 minus far share, transport: {deficit:.2e}")
print(f"1/2 minus far share, diffusion: {deficit_diffusion:.2e}")
print(f"pressure for length = gap: {cross_pressure:.2f} Torr")
print(f"there: path {cross_mfp*1000:.3f} mm, far share {cross_share:.3f}")
print("INELASTIC TAIL, 20 eV")
print(f"sigma elastic {sigma_el:.1e} m^2, inelastic {sigma_in:.1e} m^2 (rough)")
print(f"total free path: {mfp_total*100:.2f} cm; inelastic path: {mfp_in*100:.1f} cm")
print(f"rms distance to inelastic event: {tail_length*100:.1f} cm")
print(f"rms distance/gap: {tail_length/gap:.1f}; one axis: {tail_length*100/3**0.5:.1f} cm")
print(f"far share of inelastic events: {tail_share:.3f}; random walk: {tail_walk:.3f}")
print("NEGLECTED EFFECTS")
print(f"rising-sigma factor: {rising_factor:.2f}; length: {length*rising_factor:.1f} m")
print(f"gas thermal energy / 5 eV: {100*const.k*gas_T/(energy_eV*e):.2f} %")
print(f"electron density {electron_density:.0e} m^-3, Te {Te:.0f} eV (rough)")
print(f"electron speed at 5 eV: {speed:.3e} m/s")
print(f"Coulomb logarithm: {log_term:.1f}; e-e energy rate: {ee_rate:.2e} 1/s")
print(f"elastic energy loss rate: {1/cooling_time:.0f} 1/s")
print(f"e-e relaxation length: {ee_length:.2f} m; length/gap: {ee_length/gap:.0f}")
print(f"elastic relaxation time: {cooling_time*1e3:.2f} ms")
print(f"Bohm speed: {bohm:.0f} m/s; minimum mean residence: {residence*1e6:.1f} us")
print(f"floating wall drop from sheath edge: {wall_drop:.1f} V")
print(f"20 eV directions that pass the wall drop: {100*escape_directions:.0f} %")
print("all tests passed")
```

Output:

```
TESTS (free path = 1)
M/m=100: rms walk 10.01, formula 10.00
M/m=1600: rms walk 40.32, formula 40.00
forward scattering, M/m=400: 60.04, formula 60.00
rising sigma, M/m=400: 35.89, formula 35.75
far share of heat, M/m=60, gap 10: 0.291, series 0.290
ARGON, INPUTS (cross-sections rough)
pressure 10 mTorr, gas 300 K, gap 3 cm
sigma_m at 5 eV: 8.0e-20 m^2; at maximum: 1.5e-19 m^2
ELASTIC RANGE
gas density: 3.219e+20 m^-3
M/m: 72821; sqrt(M/m): 269.9
mean energy loss per collision: 2.746e-05
collisions per e-folding: 36411
mean free path at 5 eV: 3.88 cm; path/gap: 1.29
relaxation length at 5 eV: 10.48 m; length/gap: 349
one-axis length: 6.05 m; diffusion length: 4.28 m
at sigma maximum: path 2.07 cm, length 5.59 m
length/gap at sigma maximum: 186
1/2 minus far share, transport: 5.65e-06
1/2 minus far share, diffusion: 2.05e-06
pressure for length = gap: 3.49 Torr
there: path 0.111 mm, far share 0.343
INELASTIC TAIL, 20 eV
sigma elastic 1.0e-19 m^2, inelastic 1.0e-20 m^2 (rough)
total free path: 2.82 cm; inelastic path: 31.1 cm
rms distance to inelastic event: 13.2 cm
rms distance/gap: 4.4; one axis: 7.6 cm
far share of inelastic events: 0.474; random walk: 0.476
NEGLECTED EFFECTS
rising-sigma factor: 1.79; length: 18.7 m
gas thermal energy / 5 eV: 0.52 %
electron density 1e+16 m^-3, Te 3 eV (rough)
electron speed at 5 eV: 1.326e+06 m/s
Coulomb logarithm: 13.0; e-e energy rate: 8.99e+04 1/s
elastic energy loss rate: 938 1/s
e-e relaxation length: 1.07 m; length/gap: 36
elastic relaxation time: 1.07 ms
Bohm speed: 2692 m/s; minimum mean residence: 5.6 us
floating wall drop from sheath edge: 14.0 V
20 eV directions that pass the wall drop: 16 %
all tests passed
```
